# Andreev thermal resistance of a normal-superconductor boundary

**Student:** A copper absorber in a hot-electron bolometer is joined to aluminium leads by a metal contact without a barrier. Charge passes. Why should heat be held back?

**Lecturer:** Because an electron can cross as half of a pair and leave its energy behind. We shall calculate how much energy gets through, from these premises.

1. The normal metal N fills $x<0$ and the superconductor S fills $x>0$. The pair potential is zero in N and a constant $\Delta>0$ in S.
2. The contact carries $M$ transverse modes, not counting spin. A mode has longitudinal wave number $k$ and velocity $v=\hbar k/m>0$, equal on both sides. There is no barrier, and waves near $+k$ and $-k$ do not mix.
3. $\Delta$ and $k_BT$ are much smaller than $mv^2$ in every counted mode.
4. Excitations arriving from N and from S have Fermi distributions at temperatures $T_N$ and $T_S$. No voltage is applied, and energies are measured from the common chemical potential $\mu$.
5. Excitations scatter elastically at the boundary, and we count the heat carried by electronic excitations.

**Student:** Start with an electron below the gap. If it turns into a pair, two electrons enter S. Surely they take energy with them?

**Lecturer:** Count it. The incoming electron has energy $\mu+E$. Its partner is taken from the filled states of N at $\mu-E$. The pair therefore has energy $2\mu$, which is zero on our scale. The missing partner is a hole excitation of energy $E$, and it travels back into N. Charge $2e$ in magnitude has crossed, and the excitation energy $E$ has returned.

**Student:** That is bookkeeping for a process you have assumed. Show me that it happens, and with what probability.

## Transmission of one excitation

**Lecturer:** Take the Bogoliubov-de Gennes equations, with electron amplitude $e^{ikx}u(x)$ and hole amplitude $e^{ikx}w(x)$. Acting on $e^{ikx}u$, the kinetic energy less its value at the Fermi level gives

$$e^{ikx}\left(-i\hbar v\,u'-\frac{\hbar^2}{2m}u''\right).$$

For an envelope $e^{iqx}$ the second term is smaller than the first by the factor $\hbar|q|/(2mv)=|\hbar vq|/(2mv^2)$. We shall find $|\hbar vq|$ to be at most of the size of $E$ or $\Delta$, so premise 3 lets us drop $u''$, and likewise $w''$. What remains is

$$-i\hbar v\,u'+\Delta(x)\,w=Eu,\qquad i\hbar v\,w'+\Delta(x)\,u=Ew. \tag{1}$$

The step in $\Delta(x)$ is finite, so $u$ and $w$ are continuous at $x=0$.

**Student:** What plays the part of the current? The charge of an excitation is not conserved in S.

**Lecturer:** The number current of excitations is. Equations (1) give

$$\frac{d|u|^2}{dx}=\frac{2\Delta}{\hbar v}\,\mathrm{Im}(u^*w)=\frac{d|w|^2}{dx},$$

so that

$$J=v\left(|u|^2-|w|^2\right) \tag{2}$$

does not depend on $x$. Each excitation carries energy $E$, so $EJ$ is the energy current.

In N, an electron of unit amplitude comes in and a hole of amplitude $a$ goes out:

$$u=e^{iEx/\hbar v},\qquad w=a\,e^{-iEx/\hbar v}.$$

By (2) the hole part carries current towards $-x$, as a reflected wave must.

In S, try $(u,w)=(u_0,w_0)e^{iqx}$. Equations (1) become

$$(E-\hbar vq)\,u_0=\Delta w_0,\qquad (E+\hbar vq)\,w_0=\Delta u_0.$$

Multiplying them gives $(\hbar vq)^2=E^2-\Delta^2$, and the first gives $w_0/u_0=(E-\hbar vq)/\Delta$.

**Student:** There are two roots. Which one do you keep?

**Lecturer:** For $E>\Delta$ put $s=\sqrt{E^2-\Delta^2}$. The root $\hbar vq=+s$ has $w_0/u_0=(E-s)/\Delta<1$, so its current (2) points into S. The other root has $w_0/u_0=(E+s)/\Delta>1$, and its current points towards N. With nothing arriving from S, we keep the first. Continuity at $x=0$ then gives

$$a=\frac{E-s}{\Delta}\qquad(E>\Delta).$$

For $E<\Delta$ the wave must decay into S, so $\hbar vq=i\kappa$ with $\kappa=\sqrt{\Delta^2-E^2}$, and

$$a=\frac{E-i\kappa}{\Delta},\qquad |a|^2=\frac{E^2+\kappa^2}{\Delta^2}=1\qquad(E<\Delta).$$

The transmitted fraction of the energy current is $\tau=1-|a|^2$. Below the gap it is zero. Above the gap, use $\Delta^2=(E-s)(E+s)$:

$$\tau(E)=1-\frac{(E-s)^2}{(E-s)(E+s)}=\frac{2s}{E+s}\qquad(E>\Delta). \tag{3}$$

**Student:** I would have guessed $\tau=1$ above the gap. The excitation has enough energy and there is no barrier.

**Lecturer:** Enough energy does not mean a matching wave. Just above $\Delta$ the travelling wave in S has $w_0/u_0$ close to 1, while the incident wave has no hole part. Continuity can be met by adding a reflected hole of nearly unit amplitude. Equation (3) starts from zero at $E=\Delta$ and tends to 1 as $E/\Delta\to\infty$.

**Student:** And if a hole arrives instead of an electron?

**Lecturer:** A hole moving towards S belongs to the envelope near $-k$. Replace $v$ by $-v$ in (1). Exchanging $u$ and $w$ then restores the original equations, so the hole has the same $\tau$.

## Traffic from the superconductor

**Student:** You have treated one direction. The density of states in S diverges at the gap. Doesn't S send back more than N sends in?

**Lecturer:** Two quantities settle that: the arrival rate and the transmission. From $E=\sqrt{\Delta^2+(\hbar vq)^2}$ the speed in S is

$$\left|\frac{dE}{d(\hbar q)}\right|=\frac{vs}{E}.$$

The density of states of one branch per unit length is $1/(2\pi\hbar)$ divided by this speed. The rate of arrival per unit energy is density times speed times occupation, which is $f/h$. The divergence cancels against the vanishing speed.

Now the transmission. Near $+k$, a wave arriving from S has components proportional to $(\Delta,E+s)$. The outgoing wave in S is proportional to $(\Delta,E-s)$. No electron arrives from N, so $u=0$ at the boundary, and the two waves must be subtracted with equal weight. The hole amplitude sent into N is

$$w=(E+s)-(E-s)=2s.$$

Dividing the magnitudes of the currents (2) gives

$$\frac{(2s)^2}{(E+s)^2-\Delta^2}=\frac{4s^2}{2s(E+s)}=\frac{2s}{E+s}.$$

That is (3) again. The exchange of $u$ and $w$ covers the envelope near $-k$.

## From one excitation to a conductance

**Student:** How many kinds of excitation do you count? I keep losing factors of two here.

**Lecturer:** Keep $E>0$. For each mode, N sends electrons and holes, each with two spins. That makes four incoming classes. S also sends four: one branch near $+k$ and one near $-k$, each with two spin partners. Every class arrives at the rate $f\,dE/h$. The net heat current from N to S is

$$\dot Q=\frac{4M}{h}\int_\Delta^\infty E\,\tau(E)\left[f(E,T_N)-f(E,T_S)\right]dE. \tag{4}$$

**Student:** The gap depends on the temperature of S. Shouldn't we differentiate $\Delta$ as well?

**Lecturer:** Not to first order in $T_N-T_S$. The bracket in (4) is already of first order, so a change of $\Delta$ multiplies it to give a second-order term. We evaluate $\Delta$ at the common temperature $T$.

The Fermi function depends on $E/T$, hence $\partial f/\partial T=(E/T)(-\partial f/\partial E)$. Set $X=E/k_BT$ and $y=\Delta/k_BT$. The conductance becomes

$$G_{NS}=\frac{4Mk_B^2T}{h}\int_y^\infty X^2g(X)\,\frac{2\sqrt{X^2-y^2}}{X+\sqrt{X^2-y^2}}\,dX, \tag{5}$$

$$g(X)=\frac{1}{4\cosh^2(X/2)}.$$

For the same contact with its leads in the normal state, put $\Delta=0$ and $\tau=1$. Integration by parts gives

$$\int_0^\infty X^2g\,dX=2\int_0^\infty\frac{X\,dX}{e^X+1}=\frac{\pi^2}{6},$$

and therefore

$$G_{NN}=\frac{2\pi^2k_B^2T}{3h}\,M. \tag{6}$$

The ratio $r=G_{NS}/G_{NN}$ is free of the mode number:

$$r(y)=\frac{6}{\pi^2}\int_y^\infty X^2g(X)\,\frac{2\sqrt{X^2-y^2}}{X+\sqrt{X^2-y^2}}\,dX. \tag{7}$$

The mode velocities have dropped out too, since $\tau$ does not contain $v$.

## The cold boundary

**Student:** At low temperature I would write $e^{-y}$ and stop.

**Lecturer:** Then you would lose the power of $y$ in front. Write $g=e^{-X}(1+e^{-X})^{-2}$. For $\zeta>0$ we have $1-2\zeta<(1+\zeta)^{-2}<1$. So replacing $g$ by $e^{-X}$ raises the integral, by a relative error below $2e^{-y}$, because $X\ge y$ throughout.

Next, remove the root from the denominator:

$$\frac{2\sqrt{X^2-y^2}}{X+\sqrt{X^2-y^2}}=\frac{2}{y^2}\left[X\sqrt{X^2-y^2}-(X^2-y^2)\right].$$

The integral without its prefactor is then $I=(2/y^2)(A-B)$, with

$$A=\int_y^\infty X^3\sqrt{X^2-y^2}\,e^{-X}dX,\qquad B=\int_y^\infty X^2(X^2-y^2)e^{-X}dX.$$

Repeated integration by parts gives

$$B=2e^{-y}\left(y^3+5y^2+12y+12\right).$$

For $A$, substitute $X=y\cosh t$:

$$A=y^5\int_0^\infty\cosh^3t\,\sinh^2t\;e^{-y\cosh t}\,dt.$$

**Student:** That looks worse than before.

**Lecturer:** Reduce the product to multiple angles:

$$\cosh^3t\,\sinh^2t=\frac{\cosh5t+\cosh3t-2\cosh t}{16}.$$

The modified Bessel function is $K_\nu(y)=\int_0^\infty e^{-y\cosh t}\cosh\nu t\,dt$, so

$$A=\frac{y^5}{16}\left(K_5+K_3-2K_1\right).$$

Its recurrence $K_{\nu+1}-K_{\nu-1}=(2\nu/y)K_\nu$ gives $K_5-K_3=8K_4/y$ and $2(K_3-K_1)=8K_2/y$. Adding these,

$$A=\frac{y^4}{2}\left(K_2+K_4\right).$$

Put $A$ and $B$ together:

$$r(y)\simeq\frac{6}{\pi^2}\left\{y^2\left[K_2(y)+K_4(y)\right]-4e^{-y}\left(y+5+\frac{12}{y}+\frac{12}{y^2}\right)\right\}. \tag{8}$$

The sign $\simeq$ stands for the replacement of $g$, with the error bound just derived.

**Student:** And the simple law?

**Lecturer:** For large $y$, $K_\nu(y)=\sqrt{\pi/2y}\,e^{-y}[1+O(1/y)]$. The Bessel part of (8) supplies the leading term, and the first term in the round bracket supplies the first correction:

$$r(y)=\frac{6}{\pi^2}\sqrt{2\pi}\,y^{3/2}e^{-y}\left[1-\frac{4}{\sqrt{2\pi y}}+O\!\left(\frac1y\right)\right]. \tag{9}$$

So the limiting law is $(6/\pi^2)\sqrt{2\pi}\,y^{3/2}e^{-y}$, in the sense that the quotient of $r$ and this expression tends to 1.

**Student:** Where does the power $3/2$ come from physically?

**Lecturer:** The energy $E$ carried and the factor $E$ in $\partial f/\partial T$ supply $y^2$. Excitations lie about $k_BT$ above the gap, where (3) gives $\tau\approx2s/\Delta$, a quantity of order $y^{-1/2}$. The product is $y^{3/2}$.

**Student:** The correction in (9) falls as $y^{-1/2}$. That is slow. May I use the leading term in a bolometer?

**Lecturer:** Let the numbers answer.

## A copper absorber with aluminium leads

**Lecturer:** Take a model of the contact at $T=$ 0.2 K. We assume a gap $\Delta=$ 0.2 meV in the aluminium lead and $M=$ 10000 modes at each boundary. The premises above, including equal mode velocities in the two metals, are part of the model. Then

$y=$ 11.6.

From (6), the boundary with its lead in the normal state has

$G_{NN}=$ 3.79 × 10⁻⁹ W/K.

Equation (8) gives

$r=$ 4.52 × 10⁻⁴,

with a relative error below 1.8 × 10⁻⁵ from the replacement of $g$. Hence

$G_{NS}=rG_{NN}=$ 1.71 × 10⁻¹² W/K,

and the Andreev thermal resistance of one boundary is

$R_{NS}=1/G_{NS}=$ 5.84 × 10¹¹ K/W.

**Student:** And the leading term?

**Lecturer:** It gives $r=$ 5.50 × 10⁻⁴, which is 1.22 times the value from (8). It overstates the heat leak here.

**Student:** Then I add the correction from (9) and all is well.

**Lecturer:** Try it. The two terms together give $r=$ 2.92 × 10⁻⁴, or 0.646 times the value from (8). At this $y$ the first correction alone takes you further away, so use (8).

**Student:** My absorber has two leads.

**Lecturer:** If they are identical and at the same temperature, their conductances add. The absorber then sees a thermal resistance of 2.92 × 10¹¹ K/W through its leads. With both leads in the normal state, the same model gives 1.32 × 10⁸ K/W. The superconducting state raises the boundary resistance by the factor $1/r=$ 2210.